# Early-failure slope of progressive breakdown in high-k gate stacks

## Early failures when breakdown has two stages

A reliability test on a gate stack sees the middle of the failure distribution, while a product depends on its extreme early tail. If failure takes two stages, a straight line drawn through the middle of a Weibull plot can have the wrong slope for that tail. In the example below, such a line puts the chip failure time about 70 times too early. Counting the first breakdown spot as failure puts it more than six orders of magnitude too early. What is needed is the slope of the tail itself.

### Model and definitions

Under constant voltage and temperature, a breakdown spot forms at time \(T_1\). Its filament then needs a further time \(T_2\) to carry the current at which the device is declared failed. The failure time is

\[
T=T_1+T_2 . \tag{1}
\]

We assume that \(T_1\) and \(T_2\) are independent Weibull variables, with scales \(\eta_i>0\) and slopes \(\beta_i>0\), and that neither has a minimum value above zero. With

\[
x_i(t)=\left(\frac{t}{\eta_i}\right)^{\beta_i},\qquad i=1,2, \tag{2}
\]

their distribution functions and densities are

\[
F_i(t)=1-e^{-x_i(t)},\qquad
f_i(t)=\frac{\beta_i t^{\beta_i-1}}{\eta_i^{\beta_i}}\,e^{-x_i(t)} . \tag{3}
\]

Let \(F\) and \(f\) be the distribution function and density of \(T\). A Weibull plot shows \(W=\ln[-\ln(1-F)]\) against \(\ln t\), and its local slope is

\[
S(t)=\frac{dW}{d\ln t}=\frac{t f}{(1-F)\,[-\ln(1-F)]} . \tag{4}
\]

The second form follows from the chain rule, since \(-\ln(1-F)\) has the time derivative \(f/(1-F)\). For a single Weibull variable \(W=\beta\ln(t/\eta)\), so \(S=\beta\) at all times. The sum (1) is not a Weibull variable, and its slope changes with time. The claim is that \(S\to B\) as \(t\to0\), where \(B=\beta_1+\beta_2\).

### The density at early times

If the spot forms at \(s\), failure at \(t\) requires a growth time \(t-s\). Independence lets the two densities be multiplied:

\[
f(t)=\int_0^t f_1(s)\,f_2(t-s)\,ds . \tag{5}
\]

Inserting (3) gives

\[
f(t)=\frac{\beta_1\beta_2}{\eta_1^{\beta_1}\eta_2^{\beta_2}}
\int_0^t s^{\beta_1-1}(t-s)^{\beta_2-1}
e^{-x_1(s)-x_2(t-s)}\,ds . \tag{6}
\]

Each \(x_i\) increases with its argument, and both \(s\) and \(t-s\) lie between 0 and \(t\). Therefore

\[
e^{-\varepsilon(t)}\le e^{-x_1(s)-x_2(t-s)}\le1,\qquad
\varepsilon(t)=x_1(t)+x_2(t). \tag{7}
\]

The integral without the exponential is a beta integral. With \(s=tv\),

\[
\int_0^t s^{\beta_1-1}(t-s)^{\beta_2-1}ds
=t^{B-1}\int_0^1 v^{\beta_1-1}(1-v)^{\beta_2-1}dv
=t^{B-1}\frac{\Gamma(\beta_1)\Gamma(\beta_2)}{\Gamma(B)} . \tag{8}
\]

Now use \(\beta_i\Gamma(\beta_i)=\Gamma(1+\beta_i)\) and \(1/\Gamma(B)=B/\Gamma(1+B)\). Defining

\[
K=\frac{\Gamma(1+\beta_1)\Gamma(1+\beta_2)}{\Gamma(1+B)},\qquad
C=\frac{K}{\eta_1^{\beta_1}\eta_2^{\beta_2}}, \tag{9}
\]

we obtain, for every \(t>0\),

\[
CB\,t^{B-1}e^{-\varepsilon(t)}\le f(t)\le CB\,t^{B-1}. \tag{10}
\]

### From the density to the slope

Integrate (10) from 0 to \(t\). Since \(\varepsilon\) increases with time, \(e^{-\varepsilon}\) inside the integral is at least its value at the upper end, so

\[
C t^B e^{-\varepsilon(t)}\le F(t)\le C t^B . \tag{11}
\]

Equation (11) gives the tail law \(F\simeq Ct^B=Kx_1x_2\). By itself this does not settle the slope, because a function may approach a power law while its derivative keeps oscillating. The bounds on \(f\) exclude that. Dividing the lower bound on \(f\) by the upper bound on \(F\), and the upper by the lower, gives

\[
B e^{-\varepsilon}\le\frac{t f}{F}\le B e^{\varepsilon}. \tag{12}
\]

It remains to replace \(F\) by the denominator of (4). Write \(-\ln(1-F)=\int_0^F du/(1-u)\). The integrand lies between 1 and \(1/(1-F)\), so

\[
F\le-\ln(1-F)\le\frac{F}{1-F}. \tag{13}
\]

The right inequality makes the denominator of (4) at most \(F\), and the left makes it at least \((1-F)F\). Hence

\[
\frac{t f}{F}\le S\le\frac{1}{1-F}\,\frac{t f}{F}. \tag{14}
\]

A device whose \(T_1\) exceeds \(t\) has not failed at \(t\), and the same holds for \(T_2\). Thus \(1-F\) is at least \(e^{-x_1}\) and at least \(e^{-x_2}\), which means \(1-F\ge e^{-\min(x_1,x_2)}\). With (12) and (14),

\[
\boxed{\,B e^{-\varepsilon}\le S(t)\le B e^{\varepsilon+\min(x_1,x_2)}\,} \tag{15}
\]

As \(t\to0\) both exponents vanish, and \(S\to\beta_1+\beta_2\). This completes the proof.

The reason is visible in \(F\simeq Kx_1x_2\). An early failure needs an early spot and also a fast filament. The two small probabilities are multiplied, so their powers of time add. Since \(F_1F_2\simeq x_1x_2\) is the probability that both times are below \(t\), \(K\) is the limiting conditional probability that, when both are below \(t\), their sum is also below \(t\). For \(\beta_1=\beta_2=1\) it is \(1/2\).

### How early is early enough?

The bounds (15) are safe but wide. A series gives the actual approach to \(B\). Integrating (5) over the failure time gives \(F(t)=\int_0^t f_1(s)F_2(t-s)\,ds\). Expand both factors:

\[
f_1(s)=\sum_{m\ge1}\frac{(-1)^{m+1}}{m!}\frac{m\beta_1 s^{m\beta_1-1}}{\eta_1^{m\beta_1}},\quad
F_2(u)=\sum_{n\ge1}\frac{(-1)^{n+1}}{n!}\left(\frac{u}{\eta_2}\right)^{n\beta_2}. \tag{16}
\]

Each product is again a beta integral. With \(a=m\beta_1\) and \(b=n\beta_2\),

\[
a\int_0^t s^{a-1}(t-s)^b ds=t^{a+b}\frac{\Gamma(1+a)\Gamma(1+b)}{\Gamma(1+a+b)},
\]

and so

\[
F=\sum_{m,n\ge1}\frac{(-1)^{m+n}}{m!\,n!}
\frac{\Gamma(1+m\beta_1)\Gamma(1+n\beta_2)}{\Gamma(1+m\beta_1+n\beta_2)}\,x_1^m x_2^n . \tag{17}
\]

The ratio of gamma functions equals \(a\int_0^1v^{a-1}(1-v)^b dv\le a\int_0^1 v^{a-1}dv=1\). The absolute values therefore sum to at most \((e^{x_1}-1)(e^{x_2}-1)\). This justifies exchanging sum and integral, and the series converges at every \(t\). Taking out the term \(m=n=1\),

\[
F=Kx_1x_2\left[1-a_1x_1-a_2x_2+O(\varepsilon^2)\right],\quad
a_1=\frac{\Gamma(1+2\beta_1)\Gamma(1+B)}{2\,\Gamma(1+\beta_1)\Gamma(1+B+\beta_1)}, \tag{18}
\]

with \(a_2\) obtained by exchanging the indices. Because \(-\ln(1-F)=F+O(F^2)\) and \(F=O(\varepsilon^2)\), \(W\) equals \(\ln F\) to first order in \(\varepsilon\). Using \(dx_i/d\ln t=\beta_ix_i\),

\[
S=B-a_1\beta_1x_1-a_2\beta_2x_2+O(\varepsilon^2). \tag{19}
\]

The slope thus approaches \(B\) from below, and both \(x_1\) and \(x_2\) must be small.

### Many spots and whole chips

So far only the first spot grows. In a larger area several spots may grow side by side. Let spots appear as a Poisson process with mean number \(x_1(t)\), which reproduces \(F_1\) for the first one, and let each grow independently. A spot born at \(s\) has completed its growth by \(t\) with probability \(F_2(t-s)\). The completed spots are then also Poisson distributed, with mean

\[
M(t)=\int_0^t\frac{\beta_1s^{\beta_1-1}}{\eta_1^{\beta_1}}F_2(t-s)\,ds,\qquad F_{\rm many}=1-e^{-M}. \tag{20}
\]

Here \(W=\ln M\), so \(S=tM'/M\). The steps leading to (12) apply with the factor \(e^{-x_1}\) absent, and give

\[
B e^{-x_2}\le S\le B e^{x_2}. \tag{21}
\]

The tail is again \(Ct^B\), but \(x_1\) no longer has to be small. The mean \(M\) is proportional to area, so \(N\) equal devices have mean \(NM\). This shifts \(W\) by \(\ln N\) and leaves the slope alone.

Applying (1) to a whole chip as if it were one device gives a different answer. Only the chip's first spot would then grow. On a large area that spot forms very early. At times long after it has formed but still short compared with \(\eta_2\), \(T\) is nearly \(T_2\) and the slope is close to \(\beta_2\); only at still earlier times does it return to \(B\).

### A worked example

Take a device of 1 µm² with 0.8 nm of SiO₂ (relative permittivity 3.9) under 1.8 nm of HfO₂ (taken as 20). The equivalent oxide thickness is \(0.8+1.8\times3.9/20=1.15\) nm. The stress is 1.6 V at 398 K. If all of this voltage drops across the stack, the field is 13.9 MV/cm in the SiO₂ and 2.7 MV/cm in the HfO₂. The chosen parameters are \(\beta_1=0.9\), \(\eta_1=1000\) s, \(\beta_2=1.3\) and \(\eta_2=500\) s. Then \(B=2.2\), \(K=0.463\) and \(C=2.863\times10^{-7}\ \mathrm{s}^{-2.2}\).

Gauss–Legendre quadrature of the convolution, with the slope taken by central differences in \(\ln t\), gives:

| \(t\) (s) | \(F\) | \(S\) | bounds (15) |
|---|---|---|---|
| 1000 | 0.417 | 1.55 | 0.07 to 191 |
| 100 | \(6.6\times10^{-3}\) | 2.12 | 1.71 to 3.19 |
| 10 | \(4.5\times10^{-5}\) | 2.193 | 2.152 to 2.263 |
| 1 | \(2.9\times10^{-7}\) | 2.199 | 2.195 to 2.206 |

At 1000 s the bounds say almost nothing; at 10 s they fix the slope to about 3%. There \(x_1=0.0158\) and \(x_2=0.0062\), and with \(a_1=0.310\) and \(a_2=0.332\), equation (19) gives \(2.2-0.0044-0.0027=2.193\), as in the table.

Let a chip hold \(10^6\) such devices, and ask when 100 ppm of chips have failed. Each device may then fail with probability \(q=1.0\times10^{-10}\). The tail law gives

\[
t_{\rm chip}=\left(\frac{q}{C}\right)^{1/B}
=\left(\frac{1.0\times10^{-10}}{2.863\times10^{-7}}\right)^{1/2.2}\mathrm{s}=0.027\ \mathrm{s}, \tag{22}
\]

and solving the full convolution for the same \(q\) gives the same value.

The 10% and 90% points of the device distribution lie at 390 s and 3053 s. The line through them has slope 1.50 and, extended to \(q\), predicts \(3.7\times10^{-4}\) s. The first-breakdown criterion predicts \(\eta_1q^{1/\beta_1}=7.7\times10^{-9}\) s, a formal extrapolation that shows how much the growth stage contributes.

To reach a use voltage of 0.9 V, assume that both scales vary as voltage to the power \(-40\), with slopes and temperature fixed. All times are multiplied by \((1.6/0.9)^{40}=9.9\times10^9\), and \(t_{\rm chip}\) becomes \(2.7\times10^8\) s, or about 8 years.

The wrong chip model, in which only the chip's first spot grows, gives a failure probability of \(2.8\times10^{-6}\) at \(t_{\rm chip}\) instead of \(10^{-4}\), with slope 1.31. By that time the chip has on average \(10^6x_1\approx77\) spots. The correct tail is \(K\times77\,x_2\), while the wrong model gives nearly \(x_2\), which accounts for the factor of 36. Within one device, extra spots hardly matter in the tail: they raise \(F\) by 0.1% at the 1 ppm time of 1.77 s, but by 9% at 500 s.

### When the slopes do not add

**Dependence.** Suppose one exponential variable \(E\) of unit mean fixes both times, \(T_i=\eta_iE^{1/\beta_i}\). Then \(F=1-e^{-E}\) and \(W=\ln E\), with \(t=\eta_1E^{1/\beta_1}+\eta_2E^{1/\beta_2}\). For small \(E\) the term with the larger \(\beta_i\) dominates, so the slope tends to \(\max(\beta_1,\beta_2)\), here 1.3. The 1 ppm time drops from 1.77 s to 0.012 s. Weak dependence matters too. Let \(\Phi\) be the standard normal distribution function, and let the scores \(\Phi^{-1}(F_i(T_i))\) be jointly normal with correlation \(+0.1\). The slope near \(t_{\rm chip}\) is then 2.01, and the chip failure time is shorter by a factor of 2.5. Independence is therefore a physical assumption with large consequences.

**Common spread.** A milder dependence arises if device-to-device thickness variation multiplies both scales by \(e^{\sigma Z}\), with \(Z\) a standard normal variable. At fixed \(Z\) the times remain independent, and \(C\) is multiplied by \(e^{-B\sigma Z}\). The upper bounds in (10) and (11) have a finite average over \(Z\), so the limit \(t\to0\) may be taken inside the average of both \(f\) and \(F\). The slope stays \(B\), and \(C\) is multiplied by \(\langle e^{-B\sigma Z}\rangle=e^{B^2\sigma^2/2}\). If lifetime varies as voltage over thickness to the power \(-40\), a standard deviation of 0.02 nm in equivalent oxide thickness gives, to first order in the thickness change, \(\sigma=40\times0.02/1.15=0.70\), and the tail of \(F\) rises by a factor of about 3.2; keeping the power law in thickness unexpanded, over the bulk of the thickness distribution, gives about 3.4. The argument needs the finite average: a common factor with a Weibull distribution of slope 1.5 would make the final slope 1.5 instead of \(B\). The slope also approaches \(B\) more slowly than (19) says: at 10 s it lies 0.029 below \(B\) instead of 0.007.

**Spots present at the start.** If a fraction \(p\) of devices already has a spot at time zero, a term \(p\,x_2\) is added to the tail. It overtakes \(Kx_1x_2\) once \(Kx_1<p\), and the final slope is \(\beta_2\). For one such defect per cm², \(p=10^{-8}\). The crossover is at \(3\times10^{-6}\) s, and the addition at \(t_{\rm chip}\) is only 0.03%.

**Dead time.** If growth cannot begin until \(t_0\) after the spot forms, the tail is \(C(t-t_0)^B\) and its slope is \(Bt/(t-t_0)\), which exceeds \(B\). With \(t_0=0.5\) s, the slope at 1.77 s is 3.07. A measured slope above \(B\) may thus point to a minimum growth time, but it does not prove one: with no dead time, a correlation of \(-0.3\) between the normal scores of the two times gives the same slope of 3.07 at 1.77 s.

### Relation to real stacks

The thicknesses, the stress field and an initiation slope near 1 are of the rough size met in accelerated tests of thin SiO₂/HfO₂ stacks. The growth parameters and the exponent 40 are rough choices, and the field is an upper estimate, since part of the gate voltage drops in the semiconductor. The 8 years belong to this model under continuous bias. Unequal voltage acceleration is a serious concern: with exponent 35 for growth and 40 for initiation, the stress data held fixed, 8.4 years become 1.5. Heating by 10 K, with an assumed activation energy of 0.6 eV for both stages, shortens all times by a factor of 1.5. A series resistance of 1 kΩ at a failure current of 10 µA takes 10 mV from the filament; applied throughout growth, which overstates it, this lowers \(F\) at the chip failure time by 28% at 1.6 V and by 44% at 0.9 V. Background tunnelling at an assumed 10 A/cm² supplies 1% of the failure current. Adding the two slopes in a lifetime projection is justified when initiation and growth are independent apart from a common scale factor whose power \(-B\) has a finite average (as for the lognormal spread above), growth has no appreciable dead time, and the target quantile lies where the local slope, with any common spread included, is close to \(B\) but above the crossover to defects present at the start. The line of slope \(B\) must also be anchored in the tail, as (22) does through \(C\). Drawn through the 50% point of the example, it would put the chip failure time about 1.5 times too late.

Numerical values quoted here were computed with a short program.
